# Unpolarised identical particles: spin-averaged interference and 90° Coulomb scattering: a program that tests the result

```python
"""Scattering of two identical, unpolarised particles of spin s.
Result under test, for a spin-independent central interaction:
  dsigma/dOmega = |f|^2 + |fx|^2 + (-1)^(2s)/(2s+1) * 2 Re(f conj(fx)),
  f = f(theta), fx = f(pi - theta), either particle being counted.
Coulomb repulsion at 90 degrees:
  dsigma/dOmega = (C/(2E))^2 * 2 * (1 + (-1)^(2s)/(2s+1)),
  C = q^2/(4 pi eps0), E = total kinetic energy in the centre-of-mass frame.
eta = C/(hbar v), k = relative wave number, v = relative speed.
The integer two_s stands for 2s.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import loggamma, eval_legendre


def detector_count(f, fx, two_s, m1, m2):
    """Mean number of particles at k', from an explicitly symmetrised state.
    Momentum labels: 0 = k, 1 = -k, 2 = k', 3 = -k'."""
    d = two_s + 1
    exchange_sign = (-1) ** two_s
    initial = np.zeros((4, 4, d, d), complex)
    initial[0, 1, m1, m2] += 1 / np.sqrt(2)
    initial[1, 0, m2, m1] += exchange_sign / np.sqrt(2)
    final = np.zeros_like(initial)
    final[2, 3] = f * initial[0, 1] + fx * initial[1, 0]
    final[3, 2] = fx * initial[0, 1] + f * initial[1, 0]
    first_particle = np.sum(abs(final[2]) ** 2)
    second_particle = np.sum(abs(final[:, 2]) ** 2)
    return first_particle + second_particle


def unpolarised_count(f, fx, two_s):
    d = two_s + 1
    return np.mean([detector_count(f, fx, two_s, a, b)
                    for a in range(d) for b in range(d)])


def interference_factor(two_s):
    return (-1) ** two_s / (two_s + 1)


def total_spin_projectors(two_s):
    """Projectors on total spin S, from diagonalising the squared total spin."""
    s, d = two_s / 2, two_s + 1
    m = s - np.arange(d)
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    components = [(raising + raising.T) / 2,
                  (raising - raising.T) / 2j, np.diag(m)]
    one = np.eye(d)
    squared = sum(np.linalg.matrix_power(np.kron(c, one) + np.kron(one, c), 2)
                  for c in components)
    values, vectors = np.linalg.eigh(squared)
    projectors = {}
    for S in range(two_s + 1):
        chosen = vectors[:, abs(values - S * (S + 1)) < 1e-8]
        projectors[S] = chosen @ chosen.conj().T
    return projectors


# Spin average and total-spin decomposition, for arbitrary complex amplitudes
f_test, fx_test = 0.7 - 1.1j, -0.4 + 0.9j
no_interference = abs(f_test) ** 2 + abs(fx_test) ** 2
cross_term = 2 * (f_test * np.conj(fx_test)).real
for two_s in range(5):
    d = two_s + 1
    counted = unpolarised_count(f_test, fx_test, two_s)
    formula = no_interference + interference_factor(two_s) * cross_term
    assert abs(counted - formula) < 1e-12
    for a in range(d):
        for b in range(d):
            expected = no_interference
            if a == b:
                expected = abs(f_test + (-1) ** two_s * fx_test) ** 2
            assert abs(detector_count(f_test, fx_test, two_s, a, b)
                       - expected) < 1e-12
    swap = np.eye(d * d).reshape(d, d, d, d).transpose(1, 0, 2, 3)
    swap = swap.reshape(d * d, d * d)
    assert abs(np.trace(swap) / d**2 - 1 / d) < 1e-12
    by_total_spin = 0.0
    for S, projector in total_spin_projectors(two_s).items():
        assert np.allclose(swap @ projector,
                           (-1) ** (two_s - S) * projector, atol=1e-10)
        multiplicity = np.trace(projector).real
        assert abs(multiplicity - (2 * S + 1)) < 1e-10
        by_total_spin += (multiplicity / d**2
                          * abs(f_test + (-1) ** S * fx_test) ** 2)
    assert abs(by_total_spin - counted) < 1e-10

# Model parameters: charge e, electron mass, 10 eV in the centre-of-mass frame
energy_eV = 10.0
energy = energy_eV * const.e
reduced_mass = const.m_e / 2
C = const.e**2 / (4 * np.pi * const.epsilon_0)
speed = np.sqrt(2 * energy / reduced_mass)
k = reduced_mass * speed / const.hbar
eta = C / (const.hbar * speed)


def coulomb_amplitude(theta):
    """Closed-form amplitude multiplied by k (dimensionless)."""
    sin2 = np.sin(theta / 2) ** 2
    sigma0 = loggamma(1 + 1j * eta).imag
    return -eta / (2 * sin2) * np.exp(-1j * eta * np.log(sin2) + 2j * sigma0)


def partial_wave_amplitude(theta, terms=300, reductions=3):
    """k*f from the Coulomb partial waves; the series is multiplied by
    (1 - cos theta)^reductions to make it converge, then divided back."""
    l = np.arange(terms)
    a = (2 * l + 1) * np.exp(2j * loggamma(l + 1 + 1j * eta).imag) / 2j
    x = np.cos(theta)
    for _ in range(reductions):
        l = np.arange(len(a) - 1)
        new = a[:-1] - (l + 1) / (2 * l + 3) * a[1:]
        new[1:] -= l[1:] / (2 * l[1:] - 1) * a[:-2]
        a = new
    series = np.sum(a * eval_legendre(np.arange(len(a)), x))
    return series / (1 - x) ** reductions


for degrees in (60, 90, 120):
    theta = np.radians(degrees)
    assert abs(partial_wave_amplitude(theta) - coulomb_amplitude(theta)) < 1e-8

# The Coulomb wave solves the Schroedinger equation (lengths in units of 1/k)
mp.mp.dps = 30
eta_mp = mp.mpf(float(eta))
a_mp = -1j * eta_mp


def coulomb_wave(x, y, z):
    r = mp.sqrt(x * x + y * y + z * z)
    return mp.exp(1j * z) * mp.hyp1f1(a_mp, 1, 1j * (r - z))


point = [mp.mpf("1.3"), mp.mpf("-0.8"), mp.mpf("0.6")]
step = mp.mpf("1e-6")
centre = coulomb_wave(*point)
laplacian = mp.mpf(0)
for axis in range(3):
    plus, minus = list(point), list(point)
    plus[axis] += step
    minus[axis] -= step
    laplacian += (coulomb_wave(*plus) + coulomb_wave(*minus)
                  - 2 * centre) / step**2
radius = mp.sqrt(sum(c * c for c in point))
residual = laplacian + centre - 2 * eta_mp / radius * centre
assert abs(residual) < 1e-9

# Its outgoing part at large distance gives the closed-form amplitude.
# The neglected relative correction is of order (1 + eta^2)/u.
u = mp.mpf(2000)
w = 1j * u
incident = sum((-w) ** (-a_mp - n) * mp.rf(a_mp, n) ** 2 / mp.factorial(n)
               for n in range(4)) / mp.gamma(1 - a_mp)
outgoing = mp.hyp1f1(a_mp, 1, w) - incident
normalisation = mp.gamma(1 + 1j * eta_mp) * mp.exp(-mp.pi * eta_mp / 2)
for degrees in (60, 90):
    theta = np.radians(degrees)
    r = u / (1 - mp.cos(theta))
    z = r - u
    extracted = (normalisation * outgoing * mp.exp(1j * z) * r
                 * mp.exp(-1j * (r - eta_mp * mp.log(2 * r))))
    reference = coulomb_amplitude(theta)
    assert abs(complex(extracted) - reference) < 2e-3 * abs(reference)

# Final formula against partial waves followed by explicit particle counting
square_angstrom = const.angstrom**2
unit_cross_section = (C / (2 * energy)) ** 2
f90 = partial_wave_amplitude(np.pi / 2) / k
f90_scaled = f90 / const.angstrom
assert abs(abs(f90) ** 2 / unit_cross_section - 1) < 1e-7
results = []
for two_s in (0, 1, 2):
    counted = unpolarised_count(f90_scaled, f90_scaled, two_s)
    formula = (unit_cross_section / square_angstrom
               * 2 * (1 + interference_factor(two_s)))
    assert abs(counted / formula - 1) < 1e-7
    results.append((two_s, formula, counted))

print(f"Centre-of-mass kinetic energy E = {energy_eV:.1f} eV")
print(f"Coulomb constant C = {C / const.e / const.angstrom:.4f} eV angstrom")
print(f"Relative speed v/c = {speed / const.c:.5f} (dimensionless)")
print(f"Relative wave number k = {k * const.angstrom:.4f} 1/angstrom")
print(f"Coulomb parameter eta = {eta:.4f} (dimensionless)")
print(f"Length C/(2E) = {C / (2 * energy) / const.angstrom:.4f} angstrom")
print(f"|f(90 deg)|^2, closed form = "
      f"{unit_cross_section / square_angstrom:.4f} angstrom^2/sr")
print(f"|f(90 deg)|^2, partial waves = {abs(f90_scaled)**2:.4f} angstrom^2/sr")
print(f"Sum without interference, 2|f|^2 = "
      f"{2 * unit_cross_section / square_angstrom:.4f} angstrom^2/sr")
for two_s, formula, counted in results:
    name = f"s = {two_s / 2:.1f}"
    in_units = formula * square_angstrom / unit_cross_section
    print(f"{name}: interference factor = "
          f"{interference_factor(two_s):+.4f} (dimensionless)")
    print(f"{name}: cross section at 90 deg = {formula:.4f} angstrom^2/sr")
    print(f"{name}: same, by particle counting = {counted:.4f} angstrom^2/sr")
    print(f"{name}: ratio to |f|^2 = {in_units:.4f} (dimensionless)")
    print(f"{name}: ratio to 2|f|^2 = {in_units / 2:.4f} (dimensionless)")
print("all assertions hold")
```

Running it gives:

```
Centre-of-mass kinetic energy E = 10.0 eV
Coulomb constant C = 14.3996 eV angstrom
Relative speed v/c = 0.00885 (dimensionless)
Relative wave number k = 1.1456 1/angstrom
Coulomb parameter eta = 0.8248 (dimensionless)
Length C/(2E) = 0.7200 angstrom
|f(90 deg)|^2, closed form = 0.5184 angstrom^2/sr
|f(90 deg)|^2, partial waves = 0.5184 angstrom^2/sr
Sum without interference, 2|f|^2 = 1.0367 angstrom^2/sr
s = 0.0: interference factor = +1.0000 (dimensionless)
s = 0.0: cross section at 90 deg = 2.0735 angstrom^2/sr
s = 0.0: same, by particle counting = 2.0735 angstrom^2/sr
s = 0.0: ratio to |f|^2 = 4.0000 (dimensionless)
s = 0.0: ratio to 2|f|^2 = 2.0000 (dimensionless)
s = 0.5: interference factor = -0.5000 (dimensionless)
s = 0.5: cross section at 90 deg = 0.5184 angstrom^2/sr
s = 0.5: same, by particle counting = 0.5184 angstrom^2/sr
s = 0.5: ratio to |f|^2 = 1.0000 (dimensionless)
s = 0.5: ratio to 2|f|^2 = 0.5000 (dimensionless)
s = 1.0: interference factor = +0.3333 (dimensionless)
s = 1.0: cross section at 90 deg = 1.3823 angstrom^2/sr
s = 1.0: same, by particle counting = 1.3823 angstrom^2/sr
s = 1.0: ratio to |f|^2 = 2.6667 (dimensionless)
s = 1.0: ratio to 2|f|^2 = 1.3333 (dimensionless)
all assertions hold
```
